# When high thermal conductivity helps a Peltier device cool a hot chip: test program

```python
"""Active cooling of a hot chip by one thermoelectric leg.

Result under test: with leg ends held at T_hot (chip) and T_cold (sink),
the largest heat drawn from the chip is
    Q_max = (A/L) * [kappa*(T_hot - T_cold) + S^2*T_hot^2/(2*rho)].
S: Seebeck coefficient, rho: resistivity, kappa: thermal conductivity,
L: leg length, A: leg area, I: current, R = rho*L/A, K = kappa*A/L.
The independent road integrates the coupled transport equations
    Q = S*T*I - K*dT/du,   dQ/du = I^2*R + S*I*dT/du,   u = x/L,
as a boundary-value problem and searches over the current numerically.
SI units inside; printed units are stated on each line.
"""
from collections import namedtuple
import numpy as np
from scipy import constants
from scipy.integrate import solve_bvp
from scipy.optimize import brentq, minimize_scalar

Leg = namedtuple("Leg", "S rho kappa exponents")
# Rough values; exponents: assumed power laws in T of S, rho, kappa.
iron = Leg(15e-6, 1.2e-7, 75.0, (-1.0, 1.5, -0.4))
semi = Leg(200e-6, 1.0e-5, 1.5, (0.5, 1.5, 0.0))
LENGTH, AREA = 1e-3, 1e-6
T_HOT, T_COLD = 360.0, 330.0
SPAN = T_HOT - T_COLD
T_MEAN = 0.5 * (T_HOT + T_COLD)


def resistance(leg, length=LENGTH):
    return leg.rho * length / AREA


def conductance(leg, length=LENGTH):
    return leg.kappa * AREA / length


def power_factor(leg):
    return leg.S**2 / leg.rho


def figure_z(leg):
    return power_factor(leg) / leg.kappa


def solve_leg(leg, current, t_hot=T_HOT, t_cold=T_COLD,
              drift=False, length=LENGTH):
    """Integrate the transport equations; y = (temperature, heat flow)."""
    R, K = resistance(leg, length), conductance(leg, length)
    a, b, c = leg.exponents if drift else (0.0, 0.0, 0.0)

    def rhs(u, y):
        t = y[0] / T_MEAN
        seebeck = leg.S * t**a
        slope = (seebeck * current * y[0] - y[1]) / (K * t**c)
        source = current**2 * R * t**b + seebeck * current * slope
        return np.vstack((slope, source))

    def ends(left, right):
        return np.array([left[0] - t_hot, right[0] - t_cold])

    u = np.linspace(0, 1, 11)
    heat_guess = leg.S * current * t_hot + K * (t_hot - t_cold)
    guess = np.vstack((t_hot + (t_cold - t_hot) * u,
                       np.full_like(u, heat_guess)))
    sol = solve_bvp(rhs, ends, u, guess, tol=1e-7, max_nodes=5000)
    assert sol.success, sol.message
    return sol


def chip_heat(*args, **kwargs):
    return solve_leg(*args, **kwargs).y[1, 0]


def input_power(*args, **kwargs):
    heat = solve_leg(*args, **kwargs).y[1]
    return heat[-1] - heat[0]


def search_best(leg, t_hot=T_HOT, t_cold=T_COLD, drift=False,
                length=LENGTH):
    """Numerical maximum of the chip heat over the current."""
    top = 2.2 * leg.S * t_hot / resistance(leg, length)
    found = minimize_scalar(
        lambda i: -chip_heat(leg, i, t_hot, t_cold, drift, length),
        bounds=(0, top), method="bounded", options={"xatol": 1e-5 * top})
    return found.x, -found.fun


def formula_heat(leg, t_hot=T_HOT, t_cold=T_COLD):
    return AREA / LENGTH * (leg.kappa * (t_hot - t_cold)
                            + power_factor(leg) * t_hot**2 / 2)


def with_interfaces(leg, current, r_chip, r_sink, r_contact=0.0):
    """Chip heat and leg-end temperatures with series resistances.

    r_chip, r_sink: thermal resistances in K/W outside the leg ends;
    r_contact: electrical resistance in ohm at each end.
    """
    R, K = resistance(leg), conductance(leg)
    si = leg.S * current
    joule_end = current**2 * (R / 2 + r_contact)
    matrix = np.array([[si + K + 1 / r_chip, -K],
                       [-K, 1 / r_sink + K - si]])
    load = np.array([T_HOT / r_chip + joule_end,
                     T_COLD / r_sink + joule_end])
    t1, t2 = np.linalg.solve(matrix, load)
    return si * t1 + K * (t1 - t2) - joule_end, t1, t2


# Best current, largest heat and electrical input for both legs.
best = {}
for name, leg in (("iron", iron), ("semi", semi)):
    i_num, q_num = search_best(leg)
    i_formula = leg.S * T_HOT / resistance(leg)
    assert np.isclose(i_num, i_formula, rtol=5e-3)
    assert np.isclose(q_num, formula_heat(leg), rtol=1e-5)
    p_num = input_power(leg, i_formula)
    p_formula = leg.S**2 * T_HOT * T_COLD / resistance(leg)
    assert np.isclose(p_num, p_formula, rtol=1e-5)
    i_zero = brentq(lambda i: input_power(leg, i),
                    0.02 * i_formula, 0.5 * i_formula)
    assert np.isclose(i_zero, leg.S * SPAN / resistance(leg), rtol=1e-4)
    assert input_power(leg, 0.5 * i_zero) < 0
    best[name] = (i_formula, q_num, p_num, i_zero)
i_fe, q_fe, p_fe, i0_fe = best["iron"]
i_sc, q_sc, p_sc, i0_sc = best["semi"]
assert figure_z(iron) < figure_z(semi) and q_fe > q_sc

# Doubling kappa at fixed power factor: forward and reverse span.
double = semi._replace(kappa=2 * semi.kappa)
t_reverse = T_HOT + SPAN
q_double = search_best(double)[1]
q_rev = search_best(semi, t_cold=t_reverse)[1]
q_rev_double = search_best(double, t_cold=t_reverse)[1]
gain = conductance(semi) * SPAN
assert np.isclose(q_double - q_sc, gain, rtol=1e-3)
assert np.isclose(q_rev_double - q_rev, -gain, rtol=1e-3)

# Equal ZT, tenfold kappa: heat is tenfold.
same_zt = semi._replace(rho=semi.rho / 10, kappa=semi.kappa * 10)
q_same_zt = search_best(same_zt)[1]
assert np.isclose(figure_z(same_zt), figure_z(semi))
assert np.isclose(q_same_zt / q_sc, 10, rtol=1e-4)

# Temperature difference at which the two legs draw equal heat.
tie = brentq(lambda d: search_best(iron, t_cold=T_HOT - d)[1]
             - search_best(semi, t_cold=T_HOT - d)[1], 0.5, 10, xtol=1e-5)
tie_formula = ((power_factor(semi) - power_factor(iron)) * T_HOT**2
               / (2 * (iron.kappa - semi.kappa)))
assert np.isclose(tie, tie_formula, rtol=1e-3)

# Refrigeration span at zero load.
reach = {}
for name, leg, upper in (("iron", iron, 380.0), ("semi", semi, 700.0)):
    t_end = brentq(lambda t: search_best(leg, t_cold=t)[1],
                   350.0, upper, xtol=1e-5)
    reach[name] = t_end - T_HOT
    assert np.isclose(reach[name], figure_z(leg) * T_HOT**2 / 2, rtol=1e-3)

# Internal temperature peak of the semiconductor leg.
profile = solve_leg(semi, i_sc).sol(np.linspace(0, 1, 4001))[0]
t_peak = profile.max()
bow = figure_z(semi) * T_HOT**2 / 2
assert np.isclose(t_peak, T_HOT + (bow - SPAN)**2 / (4 * bow), atol=1e-3)

# Shorter semiconductor leg that matches the iron-like leg.
short = LENGTH * q_sc / q_fe
q_short = search_best(semi, length=short)[1]
p_short = input_power(semi, semi.S * T_HOT / resistance(semi, short),
                      length=short)
assert np.isclose(q_short, q_fe, rtol=1e-4)

# Sink resistance at which extra kappa stops helping, at fixed current.
TINY = 1e-6


def kappa_slope(leg, current, r_sink):
    up = leg._replace(kappa=leg.kappa * 1.01)
    down = leg._replace(kappa=leg.kappa * 0.99)
    return (with_interfaces(up, current, TINY, r_sink)[0]
            - with_interfaces(down, current, TINY, r_sink)[0])


r_star = {}
for name, leg, current in (("iron", iron, i_fe), ("semi", semi, i_sc)):
    root = brentq(lambda r: kappa_slope(leg, current, r), 5.0, 300.0)
    expected = SPAN / (leg.S * current * T_HOT
                       + current**2 * resistance(leg) / 2)
    assert np.isclose(root, expected, rtol=1e-3)
    assert 1 / root > leg.S * current
    assert kappa_slope(leg, current, root / 2) > 0
    assert kappa_slope(leg, current, root * 2) < 0
    r_star[name] = root
r_poor = 2 * r_star["semi"]
q_poor, t1_poor, t2_poor = with_interfaces(semi, i_sc, TINY, r_poor)
q_poor_double = with_interfaces(double, i_sc, TINY, r_poor)[0]
assert t2_poor > t1_poor and q_poor_double < q_poor
assert np.isclose(chip_heat(semi, i_sc, t1_poor, t2_poor), q_poor, rtol=1e-5)

# Neglected effects, with rough assumed interface values.
INTERFACE = 5.0                               # mm2 K/W on each side
CONTACT = {"iron": 1e-8, "semi": 1e-6}        # ohm cm2 at each end
real, drifted = {}, {}
for name, leg in (("iron", iron), ("semi", semi)):
    r_th = INTERFACE * 1e-6 / AREA
    r_el = CONTACT[name] * 1e-4 / AREA
    top = 2 * best[name][0]
    found = minimize_scalar(
        lambda i: -with_interfaces(leg, i, r_th, r_th, r_el)[0],
        bounds=(0, top), method="bounded", options={"xatol": 1e-6 * top})
    q_real, t1, t2 = with_interfaces(leg, found.x, r_th, r_th, r_el)
    check = chip_heat(leg, found.x, t1, t2) - found.x**2 * r_el
    assert np.isclose(check, q_real, rtol=1e-5)
    real[name] = (q_real, found.x)
    drifted[name] = search_best(leg, drift=True)[1]
assert real["iron"][0] > real["semi"][0]
assert drifted["iron"] > drifted["semi"]
contact_share = (2 * CONTACT["semi"] * 1e-4 / AREA
                 / resistance(semi, short))
AIR = 10.0                                    # W/(m2 K), rough
side_loss = AIR * 4 * np.sqrt(AREA) * LENGTH * SPAN
lorenz = np.pi**2 / 3 * (constants.k / constants.e)**2
kappa_el = [lorenz * T_MEAN / leg.rho for leg in (iron, semi)]
assert kappa_el[0] < iron.kappa and kappa_el[1] < semi.kappa


def pair(label, a, b, unit, digits=3):
    print(f"{label}: {a:.{digits}f} | {b:.{digits}f} {unit}")


print("Pairs are: iron-like leg | semiconductor leg")
print(f"Chip, sink temperature: {T_HOT:.0f}, {T_COLD:.0f} K")
print(f"Leg length, area: {LENGTH*1e3:.1f} mm, {AREA*1e6:.1f} mm2")
pair("Seebeck coefficient", iron.S * 1e6, semi.S * 1e6, "uV/K", 0)
pair("Resistivity", iron.rho * 1e6, semi.rho * 1e6, "uohm m", 2)
pair("Thermal conductivity", iron.kappa, semi.kappa, "W/(m K)", 1)
pair("Power factor", power_factor(iron) * 1e3,
     power_factor(semi) * 1e3, "mW/(m K2)")
pair("ZT at mean temperature", figure_z(iron) * T_MEAN,
     figure_z(semi) * T_MEAN, "(no unit)", 4)
pair("Leg resistance R", resistance(iron) * 1e3,
     resistance(semi) * 1e3, "mohm")
pair("Leg conductance K", conductance(iron) * 1e3,
     conductance(semi) * 1e3, "mW/K", 2)
pair("Best current", i_fe, i_sc, "A", 2)
pair("Passive heat", conductance(iron) * SPAN,
     conductance(semi) * SPAN, "W", 4)
pair("Net Peltier part", q_fe - conductance(iron) * SPAN,
     q_sc - conductance(semi) * SPAN, "W", 4)
pair("Largest chip heat", q_fe, q_sc, "W", 4)
pair("Same as flux", q_fe / AREA / 1e4, q_sc / AREA / 1e4, "W/cm2", 1)
print(f"Heat ratio iron-like/semiconductor: {q_fe/q_sc:.2f}")
pair("Effective conductivity", q_fe * LENGTH / AREA / SPAN,
     q_sc * LENGTH / AREA / SPAN, "W/(m K)", 2)
pair("Electrical input at best current", p_fe, p_sc, "W", 4)
pair("Voltage at best current", p_fe / i_fe * 1e3,
     p_sc / i_sc * 1e3, "mV", 2)
pair("Current of zero electrical input", i0_fe, i0_sc, "A", 3)
print(f"Tie in chip heat at T_hot-T_cold: {tie:.3f} K")
pair("Refrigeration span, zero load", reach["iron"],
     reach["semi"], "K", 2)
print(f"Semiconductor, kappa x1, x2, sink {T_COLD:.0f} K: "
      f"{q_sc:.4f}, {q_double:.4f} W")
print(f"Semiconductor, kappa x1, x2, sink {t_reverse:.0f} K: "
      f"{q_rev:.4f}, {q_rev_double:.4f} W")
print(f"Same ZT, kappa x10, rho/10: chip heat {q_same_zt:.3f} W")
print(f"Semiconductor internal peak temperature: {t_peak:.1f} K")
print(f"Semiconductor length for equal heat: {short*1e3:.4f} mm")
print(f"Electrical input of that short leg: {p_short:.3f} W")
print(f"Contacts/leg resistance, short leg: {100*contact_share:.1f} %")
pair("Sink resistance where kappa gain ends", r_star["iron"],
     r_star["semi"], "K/W", 1)
print(f"Poor sink, semiconductor: {r_poor:.1f} K/W")
print(f"  its leg sink-end temperature: {t2_poor:.1f} K")
print(f"  chip heat, kappa x1, x2: {q_poor:.4f}, {q_poor_double:.4f} W")
print(f"Assumed thermal interface, each side: {INTERFACE:.1f} mm2 K/W")
print(f"Assumed electrical contacts: {CONTACT['iron']:.0e} | "
      f"{CONTACT['semi']:.0e} ohm cm2")
pair("Chip heat with these interfaces", real["iron"][0],
     real["semi"][0], "W", 4)
pair("Best current with these interfaces", real["iron"][1],
     real["semi"][1], "A", 2)
print("Assumed T exponents of S, rho, kappa: "
      f"{iron.exponents} | {semi.exponents}")
pair("Chip heat with these T laws", drifted["iron"],
     drifted["semi"], "W", 4)
pair("Change due to these T laws", 100 * (drifted["iron"] / q_fe - 1),
     100 * (drifted["semi"] / q_sc - 1), "%", 2)
print(f"Assumed air film coefficient: {AIR:.0f} W/(m2 K)")
print(f"Side loss scale (full span): {side_loss*1e3:.2f} mW")
pair("Electronic kappa, degenerate estimate", kappa_el[0],
     kappa_el[1], "W/(m K)", 2)
pair("Current density", i_fe / AREA / 1e4, i_sc / AREA / 1e4, "A/cm2", 0)
print("all tests passed")
```

Output:

```
Pairs are: iron-like leg | semiconductor leg
Chip, sink temperature: 360, 330 K
Leg length, area: 1.0 mm, 1.0 mm2
Seebeck coefficient: 15 | 200 uV/K
Resistivity: 0.12 | 10.00 uohm m
Thermal conductivity: 75.0 | 1.5 W/(m K)
Power factor: 1.875 | 4.000 mW/(m K2)
ZT at mean temperature: 0.0086 | 0.9200 (no unit)
Leg resistance R: 0.120 | 10.000 mohm
Leg conductance K: 75.00 | 1.50 mW/K
Best current: 45.00 | 7.20 A
Passive heat: 2.2500 | 0.0450 W
Net Peltier part: 0.1215 | 0.2592 W
Largest chip heat: 2.3715 | 0.3042 W
Same as flux: 237.1 | 30.4 W/cm2
Heat ratio iron-like/semiconductor: 7.80
Effective conductivity: 79.05 | 10.14 W/(m K)
Electrical input at best current: 0.2227 | 0.4752 W
Voltage at best current: 4.95 | 66.00 mV
Current of zero electrical input: 3.750 | 0.600 A
Tie in chip heat at T_hot-T_cold: 1.873 K
Refrigeration span, zero load: 1.62 | 172.80 K
Semiconductor, kappa x1, x2, sink 330 K: 0.3042, 0.3492 W
Semiconductor, kappa x1, x2, sink 390 K: 0.2142, 0.1692 W
Same ZT, kappa x10, rho/10: chip heat 3.042 W
Semiconductor internal peak temperature: 389.5 K
Semiconductor length for equal heat: 0.1283 mm
Electrical input of that short leg: 3.705 W
Contacts/leg resistance, short leg: 15.6 %
Sink resistance where kappa gain ends: 82.3 | 38.6 K/W
Poor sink, semiconductor: 77.2 K/W
  its leg sink-end temperature: 389.9 K
  chip heat, kappa x1, x2: 0.2144, 0.1789 W
Assumed thermal interface, each side: 5.0 mm2 K/W
Assumed electrical contacts: 1e-08 | 1e-06 ohm cm2
Chip heat with these interfaces: 1.3246 | 0.2893 W
Best current with these interfaces: 25.24 | 6.93 A
Assumed T exponents of S, rho, kappa: (-1.0, 1.5, -0.4) | (0.5, 1.5, 0.0)
Chip heat with these T laws: 2.3690 | 0.2900 W
Change due to these T laws: -0.11 | -4.67 %
Assumed air film coefficient: 10 W/(m2 K)
Side loss scale (full span): 1.20 mW
Electronic kappa, degenerate estimate: 70.24 | 0.84 W/(m K)
Current density: 4500 | 720 A/cm2
all tests passed
```
